\section*{Nitrogen partition across an immobile interface: the Henrian assumption}

\textbf{Premises.} Martensite ($a$) and austenite ($g$) hold fixed fractions $f_a$ and $f_g=1-f_a$ of the iron atoms. Nitrogen alone crosses the interface, no nitride forms, and $T$ and $P$ are constant. The Gibbs energy is the sum of those of two homogeneous phases. Contents are atomic ratios $y=\mathrm{N/Fe}$, with mean $y_0$.

\textbf{Statement.} Equilibrium requires
\begin{equation}
\mu_a=\mu_g,\qquad f_a y_a+f_g y_g=y_0 ,
\end{equation}
where $\mu_p$ is the chemical potential of nitrogen in phase $p$. If both phases are Henrian, $y_g/y_a=K(T)$ and
\begin{equation}
y_g=Y\equiv\frac{y_0}{f_g+f_a/K},\qquad y_a=\frac{Y}{K}.
\end{equation}
Dropping the Henrian assumption, let
\begin{equation}
\mu_p=\mu_p^\circ+k_BT\left(\ln y_p+b_p y_p+\dots\right),\qquad \ln K=\frac{\mu_a^\circ-\mu_g^\circ}{k_BT}.
\end{equation}
To first order in $y_0$, the relative changes of $y_g$ and $y_a$ from their Henrian values are
\begin{equation}
\delta_g=-\frac{f_a\,y_0\,(K b_g-b_a)}{(f_a+K f_g)^2},\qquad
\delta_a=-\frac{K f_g}{f_a}\,\delta_g .
\end{equation}

\textbf{Proof.} Let $g_p(y_p)$ be the Gibbs energy of phase $p$ per iron atom, so that $\mu_p=dg_p/dy_p$. Moving $dx$ nitrogen atoms per iron atom of the whole system from $a$ to $g$ changes $y_a$ by $-dx/f_a$ and $y_g$ by $dx/f_g$. Hence
\begin{equation}
dG=(\mu_g-\mu_a)\,dx ,
\end{equation}
which vanishes at equal $\mu$. Since $f_g$ is fixed, no condition on the chemical potential of iron arises.

The Henrian assumption enters next, when equal $\mu$ is turned into a constant ratio $y_g/y_a$. With the linear terms kept,
\begin{equation}
\ln\frac{y_g}{y_a}=\ln K-b_g y_g+b_a y_a .
\end{equation}
Insert $y_g=Y(1+\delta_g)$ and $y_a=(Y/K)(1+\delta_a)$. To first order,
\begin{equation}
\delta_g-\delta_a=-\left(b_g-\frac{b_a}{K}\right)Y ,
\end{equation}
while the nitrogen balance gives $f_g\delta_g+(f_a/K)\delta_a=0$. Solving the pair gives the stated corrections. $\blacksquare$

\textbf{Limit.} As $K\to\infty$ at fixed $b_p$ and $f_g>0$, $Y\to y_0/f_g$ and $\delta_g\to0$, but $\delta_a\to b_g y_0/f_g$. The correction then survives in the relative nitrogen content of the martensite.

\textbf{Size in a model Fe--N system.} Take $T=600$ K, $y_0=0.01$ and $f_g=0.2$, with an assumed $K=40$. Assume also one interstitial site per iron atom in each phase, random mixing, and a repulsion term $wy_g$ in $\mu_g$ alone, with assumed $w=0.3$ eV. Then
\begin{equation}
\frac{\mu_g-\mu_g^\circ}{k_BT}=\ln\frac{y_g}{1-y_g}+\frac{w y_g}{k_BT},\qquad
b_g=1+\frac{w}{k_BT},\qquad b_a=1 ,
\end{equation}
so $b_g=6.80$.

\begin{center}
\begin{tabular}{lcc}
 & austenite & martensite\\
\hline
Henrian $y$ & 0.0455 & 0.00114\\
first-order change (\%) & −2.80 & 28.0\\
change from the full model (\%) & −3.07 & 30.7
\end{tabular}
\end{center}

Repulsion and site exclusion return nitrogen to the martensite. The relative change there is $Kf_g/f_a=10.0$ times that in the austenite, because both phases exchange the same amount of nitrogen. In this model the Henrian formula therefore has a smaller relative error for the austenite content than for the martensite content.